# Debugging a numerical check: Interface-Charge Noise from Measured Trap Conductance in a MOS Capacitor

```python
# Result under test: equilibrium interface-charge noise from MOS admittance,
#   S_Q = 4 k T G_p / w^2,
#   G_p = w^2 Cox^2 G_m / (G_m^2 + w^2 (Cox - C_m)^2),
# and input-referred gate noise S_V = S_Q / Cox^2 (not the open-gate noise).
# S_Q: one-sided spectrum (C^2/Hz) at fixed surface potential; w = 2 pi f;
# G_m, C_m: gate conductance and capacitance; Cox: oxide capacitance;
# G_p: trap conductance; D_it: trap density per cm^2 and eV;
# tau_n = 1/(capture coefficient * surface electron density).
# Lengths are in cm in the device part; the small trap models use q = kT = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

q, kB, hbar = const.e, const.k, const.hbar


def trap_conductance(w, Y, Cox):
    """Remove the series oxide capacitance from a gate admittance."""
    G, C = Y.real, Y.imag / w
    return w**2 * Cox**2 * G / (G**2 + w**2 * (Cox - C)**2)


# --- One trap: driven nonlinear response against spontaneous correlation ---
capture, emission, w1 = 0.7, 1.1, 1.3


def lockin_conductance(amplitude):
    def rate(t, f):
        drive = np.exp(amplitude * np.sin(w1 * t))
        return capture * drive * (1 - f) - emission * f
    period = 2 * np.pi / w1
    t = period * (8 + np.arange(400) / 400)
    sol = solve_ivp(rate, (0, 9 * period), [capture / (capture + emission)],
                    t_eval=t, rtol=1e-10, atol=1e-13, max_step=period / 40)
    current = rate(t, sol.y[0])
    return 2 * np.mean(current * np.sin(w1 * t)) / amplitude


generator = np.array([[-capture, emission], [capture, -emission]])
filled = capture / (capture + emission)


def correlation(t):
    return filled * expm(generator * t)[1, 1] - filled**2


noise_one = 4 * quad(lambda t: correlation(t) * np.cos(w1 * t), 0, 20,
                     limit=200)[0]
G_small = lockin_conductance(1e-3)
noise_one_fdt = 4 * G_small / w1**2
assert abs(noise_one / noise_one_fdt - 1) < 1e-5
G_large_ratio = lockin_conductance(1.0) / G_small

# --- Many traps coupled through the electrostatics: full master equation ---
N = 400
C_sum = N / 4
C_gate = 0.6 * C_sum
f0 = 0.4
n = np.arange(N + 1)
prefactor = f0 / (1 - f0) * np.exp(N * f0 / C_sum)
up = (N - n) * prefactor * np.exp(-(n + 0.5) / C_sum)
down = n * 1.0


def chain_matrix(u, d):
    return np.diag(-(u + d)) + np.diag(u[:-1], -1) + np.diag(d[1:], 1)


W = chain_matrix(up, down)
log_p = np.concatenate(([0.0], np.cumsum(np.log(up[:-1] / down[1:]))))
p0 = np.exp(log_p - log_p.max())
p0 /= p0.sum()
dW = chain_matrix(up * C_gate / C_sum, 0 * down)
tau = 1 / (f0 / (1 - f0) + 1)
chain_err_fdt, chain_err_source, chain_err_gate, chain_err_fb = [], [], [], []
chain_screen = []
for w in (0.2, 1.5, 6.0):
    rhs = np.column_stack(((n - n @ p0) * p0, dW @ p0)).astype(complex)
    sol = np.linalg.solve(1j * w * np.eye(N + 1) - W, rhs)
    S_n = 4 * (n @ sol[:, 0]).real
    dn = n @ sol[:, 1]
    dpsi = (C_gate - dn) / C_sum
    Y = 1j * w * C_gate * (1 - dpsi)
    S_gate_charge = (C_gate / C_sum)**2 * S_n
    chain_err_fdt.append(abs(S_gate_charge / (4 * Y.real / w**2) - 1))
    S_source = 4 * trap_conductance(w, Y, C_gate) / w**2
    S_free = 4 * N * f0 * (1 - f0) * tau / (1 + (w * tau)**2)
    chain_err_source.append(abs(S_source / S_free - 1))
    S_psi = S_n / C_sum**2
    chain_err_gate.append(abs(S_psi / abs(dpsi)**2 / (S_free / C_gate**2) - 1))
    C_it = N * f0 * (1 - f0) / (1 + 1j * w * tau)
    screen = abs(C_sum / (C_sum + C_it))**2
    chain_err_fb.append(abs(S_n / S_free / screen - 1))
    chain_screen.append(S_n / S_free)
assert max(chain_err_fdt) < 1e-6
# the free-trap and mean-field references carry corrections of order 1/N
assert max(chain_err_source) < 0.02
assert max(chain_err_gate) < 0.02
assert max(chain_err_fb) < 0.02

# --- Worked device: rough typical values for an unpassivated interface ---
T, area, t_ox = 300.0, 1e-4, 1e-6
D_it, N_D, bend = 1e11, 1e16, 0.20
sigma_c, v_th = 1e-15, 1e7
kT = kB * T
vt = kT / q
eps0 = const.epsilon_0 / 100
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
Cox = eps_ox / t_ox * area
Cit0 = q * D_it * area


def depletion(v):
    """Charge and capacitance per cm^2 for band bending v > 0."""
    Q = np.sqrt(2 * q * eps_si * N_D * (v + vt * np.expm1(-v / vt)))
    return Q, -q * eps_si * N_D * np.expm1(-v / vt) / Q


def tau_of(v):
    return np.exp(v / vt) / (sigma_c * v_th * N_D)


Q_dep, C_dep = depletion(bend)
CD = C_dep * area
n_s = N_D * np.exp(-bend / vt)
tau_n = tau_of(bend)

x = np.linspace(-40, 40, 8001)
occ = 1 / (1 + np.exp(x))
weight = occ * (1 - occ)


def trap_admittance_sum(w):
    return 1j * w * Cit0 * trapezoid(weight / (1 + 1j * w * tau_n * occ), x)


def telegraph_sum(w):
    lor = weight * occ * tau_n / (1 + (w * tau_n * occ)**2)
    return 4 * kT * Cit0 * trapezoid(lor, x)


def closed_admittance(w, tn):
    y = w * tn
    return w * Cit0 * (np.log1p(y**2) / (2 * y) + 1j * np.arctan(y) / y)


def gate_admittance(w):
    Yp = 1j * w * CD + trap_admittance_sum(w)
    return 1 / (1 / Yp + 1 / (1j * w * Cox))


freqs = np.array([1e3, 3e3, 1e4, 3e4, 1e5, 3e5, 1e6])
rows = []
for f in freqs:
    w = 2 * np.pi * f
    Ym = gate_admittance(w)
    Gp = trap_conductance(w, Ym, Cox)
    S_Q = 4 * kT * Gp / w**2
    assert abs(S_Q / telegraph_sum(w) - 1) < 1e-6
    assert abs(closed_admittance(w, tau_n) / trap_admittance_sum(w) - 1) < 1e-6
    S_V = 4 * kT * Ym.real / (Ym.real**2 + (w * Cox - Ym.imag)**2)
    rows.append((f / 1e3, Ym.imag / w * 1e12, Ym.real * 1e9,
                 Gp / w * 1e12, np.sqrt(S_Q) / q, np.sqrt(S_V) * 1e9))

peak = minimize_scalar(lambda y: -np.log1p(y * y) / (2 * y),
                       bounds=(0.5, 5), method="bounded",
                       options={"xatol": 1e-9})
f_peak = peak.x / (2 * np.pi * tau_n)
plateau = 2 * kT * Cit0 * tau_n
assert abs(telegraph_sum(1e-3 / tau_n) / plateau - 1) < 1e-4


def noise_per_log_f(s):
    w = np.exp(s) / tau_n
    G = closed_admittance(w, tau_n).real
    return 4 * kT * G / w**2 * w / (2 * np.pi)


variance = quad(noise_per_log_f, -16, 25, limit=400)[0]
variance_fermi = q * D_it * area * kT * trapezoid(weight, x)
assert abs(variance / variance_fermi - 1) < 1e-5
band = np.log(2 * np.pi * np.array([1e3, 1e6]) * tau_n)
band_part = quad(noise_per_log_f, band[0], band[1])[0] / variance

w_low = 2 * np.pi * 1e3
C_it_low = trap_admittance_sum(w_low) / (1j * w_low)
screen_fixed = abs((Cox + CD) / (Cox + CD + C_it_low))
screen_open = abs(CD / (CD + C_it_low))

# --- Sizes of neglected effects ---
mobility = 1200.0
resistivity = 1 / (q * N_D * mobility)
R_s = resistivity / (4 * np.sqrt(area / np.pi))


def series_error(f):
    w = 2 * np.pi * f
    Y = gate_admittance(w)
    wrong = trap_conductance(w, 1 / (1 / Y + R_s), Cox)
    return wrong / trap_conductance(w, Y, Cox) - 1


Y_low = gate_admittance(w_low)
cox_error = (trap_conductance(w_low, Y_low, 1.01 * Cox)
             / trap_conductance(w_low, Y_low, Cox) - 1)

spread = 1.5 * vt
v_patch = bend + spread * np.linspace(-5, 5, 2001)
g = np.exp(-0.5 * ((v_patch - bend) / spread)**2)
g /= g.sum()
patch_ratio, patch_error = [], []
for f in freqs:
    w = 2 * np.pi * f
    Yit = closed_admittance(w, tau_of(v_patch))
    Yp = 1j * w * depletion(v_patch)[1] * area + Yit
    Yg = np.sum(g / (1 / Yp + 1 / (1j * w * Cox)))
    true_G = np.sum(g * Yit.real)
    patch_ratio.append(true_G / closed_admittance(w, tau_n).real)
    patch_error.append(trap_conductance(w, Yg, Cox) / true_G - 1)
worst_patch = max(patch_error, key=abs)

# Oxide traps reached by tunnelling: density per cm^3 and eV, rough value
N_bt, barrier, mass = 1e17, 3.1, 0.4
two_kappa = 2 * np.sqrt(2 * mass * const.m_e * barrier * q) / hbar / 100
z = np.linspace(0, 3e-7, 2001)[:, None]
xb = np.linspace(-25, 25, 401)
fb = 1 / (1 + np.exp(xb))


def border_noise(w):
    t = tau_n * fb * np.exp(two_kappa * z)
    inner = trapezoid(fb * (1 - fb) * t / (1 + (w * t)**2), xb, axis=1)
    return 4 * kT * q * N_bt * area * trapezoid(inner, z[:, 0])


f_cross = N_bt / (2 * two_kappa * D_it * tau_n)
w_cross = 2 * np.pi * f_cross
# the traps next to the interface cut the ideal 1/f law by about one percent
assert abs(border_noise(w_cross) / telegraph_sum(w_cross) - 1) < 0.03
border_slope = np.log10(border_noise(w_cross) / border_noise(w_cross / 10))
assert abs(border_slope + 1) < 0.02
flat = np.pi / 2 * q * N_bt * area / two_kappa
assert abs(border_noise(w_cross / 10) * w_cross / 10 / (4 * kT * flat) - 1) < 0.02

T_hot = 350.0
hot_ratio = (T_hot / T * np.sqrt(T / T_hot)
             * np.exp(q * bend / kB * (1 / T_hot - 1 / T)))
xq = hbar * 2 * np.pi * 1e6 / (2 * kT)
assert abs((0.1 / np.tanh(0.1) - 1) / (0.1**2 / 3) - 1) < 1e-3
f_quantum = np.sqrt(0.03) * 2 * kT / hbar / (2 * np.pi)

# --- Output ---
print(f"One trap: capture {capture}, emission {emission}, w {w1} (unit rates)")
print(f"  noise from correlation {noise_one:.6f}, from conductance "
      f"{noise_one_fdt:.6f} (q=kT=1)")
print(f"  G at ac amplitude kT/q over small-signal G: {G_large_ratio:.4f}")
print(f"Coupled traps: N {N}, filling {f0}, Cox/C_sum {C_gate/C_sum:.2f}")
print(f"  largest error, terminal theorem: {max(chain_err_fdt):.1e}")
print(f"  largest error, source noise: {100*max(chain_err_source):.2f} %")
print(f"  largest error, gate-referred: {100*max(chain_err_gate):.2f} %")
print(f"  largest error, feedback factor: {100*max(chain_err_fb):.2f} %")
print(f"  charge noise present/source noise at w=0.2: {chain_screen[0]:.3f}")
print(f"Device: T {T:.0f} K, area {area:.0e} cm2, oxide {t_ox*1e7:.0f} nm")
print(f"  D_it {D_it:.0e} /cm2/eV, N_D {N_D:.0e} /cm3, bending {bend:.2f} V")
print(f"  capture cross-section {sigma_c:.0e} cm2, velocity {v_th:.0e} cm/s")
print(f"  relative permittivity: SiO2 {eps_ox/eps0:.1f}, Si {eps_si/eps0:.1f}")
print(f"  kT/q {vt*1e3:.3f} mV, n_s {n_s:.3e} /cm3, tau_n {tau_n*1e6:.2f} us")
print(f"  Cox {Cox*1e12:.2f} pF, C_D {CD*1e12:.3f} pF, "
      f"q2 D_it A {Cit0*1e12:.3f} pF")
print("f(kHz) C_m(pF) G_m(nS) Gp/w(pF) sqrtSQ(e/rtHz) sqrtSV(nV/rtHz)")
for r in rows:
    print(f"{r[0]:6.0f} {r[1]:8.4f} {r[2]:9.3f} {r[3]:8.4f} "
          f"{r[4]:9.4f} {r[5]:9.4f}")
print(f"Peak of Gp/w: w tau_n {peak.x:.4f}, height/(q2 D_it A) "
      f"{-peak.fun:.4f}, f {f_peak/1e3:.2f} kHz")
print(f"Plateau sqrt(S_Q): {np.sqrt(plateau)/q:.3f} e/rtHz; "
      f"sqrt(S_V): {np.sqrt(plateau)/Cox*1e9:.3f} nV/rtHz")
print(f"Total rms charge: spectrum {np.sqrt(variance)/q:.2f} e, "
      f"Fermi statistics {np.sqrt(variance_fermi)/q:.2f} e")
print(f"Share of variance in 1 kHz to 1 MHz: {100*band_part:.1f} %")
print(f"Charge amplitude present/source at 1 kHz: fixed gate "
      f"{screen_fixed:.4f}, open gate {screen_open:.4f}")
print(f"Active traps D_it kT A for 1 um2: {D_it*vt*1e-8:.1f}")
print(f"Cox 1 % too large changes S_Q at 1 kHz by {100*cox_error:.2f} %")
print(f"Series resistance {R_s:.1f} ohm (mobility {mobility:.0f} cm2/Vs)")
print(f"  error of S_Q: 30 kHz {100*series_error(3e4):.2f} %, "
      f"1 MHz {100*series_error(1e6):.2f} %")
print(f"Patches, rms bending {spread*1e3:.1f} mV: S_Q over uniform value")
print(f"  1 kHz {patch_ratio[0]:.3f}, 30 kHz {patch_ratio[3]:.3f}, "
      f"1 MHz {patch_ratio[-1]:.3f}")
print(f"  worst error of lumped reduction, 1 kHz-1 MHz: "
      f"{100*worst_patch:.2f} %")
print(f"Border traps {N_bt:.0e} /cm3/eV, barrier {barrier} eV, mass {mass} m_e")
print(f"  2 kappa {two_kappa*1e-7:.2f} /nm, equal noise at {f_cross:.1f} Hz, "
      f"log slope {border_slope:.3f}")
print(f"Oxide field {Q_dep/eps_ox/1e6:.4f} MV/cm; log10 tunnelling factor "
      f"{-two_kappa*t_ox/np.log(10):.1f}")
print(f"Holes/electrons at surface (n_i 1e10 /cm3): {(1e10/n_s)**2:.1e}")
print(f"Bulk degeneracy N_D/N_c (N_c 2.8e19 /cm3): {N_D/2.8e19:.1e}")
print(f"Plateau S_Q at {T_hot:.0f} K over {T:.0f} K, same bending: "
      f"{hot_ratio:.3f}")
print(f"Quantum correction at 1 MHz {xq**2/3:.1e}; reaches 1 % near "
      f"{f_quantum/1e9:.0f} GHz")
print("every check passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 183, in <module>
    assert abs(variance / variance_fermi - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the numerical integration of the noise spectrum, not in the sum rule. The integrand is in coulombs squared, near 1e-33, far below the default absolute error target of `quad`, so the routine accepted its first coarse estimate over a very wide range. Both integrals of the spectrum, the total variance and the share in the measured band, now use a purely relative error target of 1e-9. The tested quantities, the tolerances and the physics are unchanged.

The change:

```diff
@@ -179,9 +179,15 @@
 
 
-variance = quad(noise_per_log_f, -16, 25, limit=400)[0]
+def integrate_noise(low, high):
+    # values near 1e-33 C^2 need a purely relative error target
+    return quad(noise_per_log_f, low, high, epsabs=0, epsrel=1e-9,
+                limit=400)[0]
+
+
+variance = integrate_noise(-16, 25)
 variance_fermi = q * D_it * area * kT * trapezoid(weight, x)
 assert abs(variance / variance_fermi - 1) < 1e-5
 band = np.log(2 * np.pi * np.array([1e3, 1e6]) * tau_n)
-band_part = quad(noise_per_log_f, band[0], band[1])[0] / variance
+band_part = integrate_noise(band[0], band[1]) / variance
 
 w_low = 2 * np.pi * 1e3
```

Output now:

```
One trap: capture 0.7, emission 1.1, w 1.3 (unit rates)
  noise from correlation 0.347081, from conductance 0.347081 (q=kT=1)
  G at ac amplitude kT/q over small-signal G: 0.9281
Coupled traps: N 400, filling 0.4, Cox/C_sum 0.60
  largest error, terminal theorem: 5.3e-12
  largest error, source noise: 0.35 %
  largest error, gate-referred: 0.35 %
  largest error, feedback factor: 0.24 %
  charge noise present/source noise at w=0.2: 0.264
Device: T 300 K, area 1e-04 cm2, oxide 10 nm
  D_it 1e+11 /cm2/eV, N_D 1e+16 /cm3, bending 0.20 V
  capture cross-section 1e-15 cm2, velocity 1e+07 cm/s
  relative permittivity: SiO2 3.9, Si 11.7
  kT/q 25.852 mV, n_s 4.367e+12 /cm3, tau_n 22.90 us
  Cox 34.53 pF, C_D 6.900 pF, q2 D_it A 1.602 pF
f(kHz) C_m(pF) G_m(nS) Gp/w(pF) sqrtSQ(e/rtHz) sqrtSV(nV/rtHz)
     1   6.8155     0.462   0.1141    3.4234   15.8839
     3   6.7660     3.865   0.3171    3.2951   15.2886
    10   6.4833    25.896   0.6246    2.5329   11.7521
    30   6.0979    70.624   0.5525    1.3754    6.3818
   100   5.8679   128.658   0.2972    0.5525    2.5635
   300   5.7910   182.484   0.1398    0.2188    1.0150
  1000   5.7630   241.290   0.0553    0.0754    0.3498
Peak of Gp/w: w tau_n 1.9803, height/(q2 D_it A) 0.4024, f 13.76 kHz
Plateau sqrt(S_Q): 3.441 e/rtHz; sqrt(S_V): 15.966 nV/rtHz
Total rms charge: spectrum 508.45 e, Fermi statistics 508.45 e
Share of variance in 1 kHz to 1 MHz: 92.8 %
Charge amplitude present/source at 1 kHz: fixed gate 0.9630, open gate 0.8125
Active traps D_it kT A for 1 um2: 25.9
Cox 1 % too large changes S_Q at 1 kHz by -0.49 %
Series resistance 23.0 ohm (mobility 1200 cm2/Vs)
  error of S_Q: 30 kHz 0.04 %, 1 MHz 12.52 %
Patches, rms bending 38.8 mV: S_Q over uniform value
  1 kHz 1.678, 30 kHz 0.772, 1 MHz 1.714
  worst error of lumped reduction, 1 kHz-1 MHz: -4.72 %
Border traps 1e+17 /cm3/eV, barrier 3.1 eV, mass 0.4 m_e
  2 kappa 11.41 /nm, equal noise at 191.4 Hz, log slope -1.003
Oxide field 0.0696 MV/cm; log10 tunnelling factor -49.6
Holes/electrons at surface (n_i 1e10 /cm3): 5.2e-06
Bulk degeneracy N_D/N_c (N_c 2.8e19 /cm3): 3.6e-04
Plateau S_Q at 350 K over 300 K, same bending: 0.358
Quantum correction at 1 MHz 2.1e-15; reaches 1 % near 2165 GHz
every check passed
```
